# Fully localized double counting from the mean Coulomb energy of a shell: verification in Python

```python
# Result under test: the fully localized limit of the double counting,
#   E = U N(N-1)/2 - J N(N-2)/4,   V = dE/dN = U(N-1/2) - J(N-1)/2,
# is the mean Coulomb energy of an atomic shell with N_up = N_dn = N/2.
# U   : mean of U_ab over all orbital pairs
# U-J : mean of U_ab - J_ab over pairs of different orbitals
# F0, F2, F4 : Slater integrals of a d shell (eV); D : number of orbitals
# mu = N_up - N_dn : moment. All energies are in eV.
from functools import reduce
import numpy as np
from scipy import sparse
from scipy.special import eval_legendre

D = 5
F0, F2, F4 = 8.0, 8.6, 5.4

# ---- Coulomb tensor by direct quadrature over two unit spheres ----
z_nodes, z_weights = np.polynomial.legendre.leggauss(8)
n_phi = 12
phi = 2 * np.pi * np.arange(n_phi) / n_phi
z = np.repeat(z_nodes, n_phi)
weight = np.repeat(z_weights, n_phi) * 2 * np.pi / n_phi
s = np.sqrt(1 - z**2)
x, y = s * np.tile(np.cos(phi), 8), s * np.tile(np.sin(phi), 8)
orbitals = np.array([
    np.sqrt(15 / (4 * np.pi)) * x * y,
    np.sqrt(15 / (4 * np.pi)) * y * z,
    np.sqrt(15 / (4 * np.pi)) * z * x,
    np.sqrt(15 / (16 * np.pi)) * (x**2 - y**2),
    np.sqrt(5 / (16 * np.pi)) * (3 * z**2 - 1)])
pair_density = np.einsum('i,ai,ci->iac', weight, orbitals, orbitals)
assert np.allclose(pair_density.sum(axis=0), np.eye(D), atol=1e-12)
points = np.array([x, y, z])
cos_gamma = points.T @ points


def coulomb_tensor(f0, f2, f4):
    """<ab|v|cd> with electron 1 in a,c and electron 2 in b,d."""
    kernel = (f0 + f2 * eval_legendre(2, cos_gamma)
              + f4 * eval_legendre(4, cos_gamma))
    return np.einsum('iac,ij,jbd->abcd', pair_density, kernel,
                     pair_density, optimize=True)


def direct_exchange(tensor):
    return np.einsum('abab->ab', tensor), np.einsum('abba->ab', tensor)


def mean_parameters(tensor):
    direct, exchange = direct_exchange(tensor)
    mean_all = direct.mean()
    different = ~np.eye(D, dtype=bool)
    return mean_all, mean_all - (direct - exchange)[different].mean()


tensor = coulomb_tensor(F0, F2, F4)
direct, exchange = direct_exchange(tensor)
U, J = mean_parameters(tensor)

# Closure of the shell, and Slater-integral formulas, one integral at a time
assert np.allclose(direct.sum(axis=1), D * F0, atol=1e-10)
c = {k: 0.5 * np.sum(z_weights * eval_legendre(2, z_nodes)**2
                     * eval_legendre(k, z_nodes)) for k in (0, 2, 4)}
assert np.allclose([c[0], c[2], c[4]], [1 / 5, 2 / 35, 2 / 35], atol=1e-13)
for k, slater in ((0, (1, 0, 0)), (2, (0, 1, 0)), (4, (0, 0, 1))):
    unit_tensor = coulomb_tensor(*slater)
    u_unit, j_unit = mean_parameters(unit_tensor)
    exchange_sum = direct_exchange(unit_tensor)[1].sum()
    assert abs(exchange_sum - D**2 * c[k]) < 1e-11
    assert abs(u_unit - (1 if k == 0 else 0)) < 1e-11
    assert abs(j_unit - (0 if k == 0 else 1 / 14)) < 1e-11

# ---- Full many-electron Hamiltonian in the 1024-dimensional Fock space ----
lower = sparse.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
sign = sparse.csr_matrix([[1.0, 0.0], [0.0, -1.0]])
unit = sparse.identity(2, format='csr')


def annihilator(mode):
    factors = [sign] * mode + [lower] + [unit] * (2 * D - mode - 1)
    return reduce(lambda p, q: sparse.kron(p, q, format='csr'), factors)


ann = [annihilator(mode) for mode in range(2 * D)]  # up first, then down
hop = [[ann[a].T @ ann[b] + ann[a + D].T @ ann[b + D]
        for b in range(D)] for a in range(D)]
H = sparse.csr_matrix((2**(2 * D), 2**(2 * D)))
for a in range(D):
    for b in range(D):
        partner = sparse.csr_matrix(H.shape)
        for p in range(D):
            for q in range(D):
                if abs(tensor[a, p, b, q]) > 1e-13:
                    partner = partner + tensor[a, p, b, q] * hop[p][q]
        H = H + 0.5 * hop[a][b] @ partner
        # normal ordering removes the interaction of an electron with itself
        H = H - 0.5 * np.einsum('pp->', tensor[a, :, :, b]) * hop[a][b]
H = H.toarray()
assert np.allclose(H, H.T, atol=1e-10)
occupation = np.array([(op.T @ op).diagonal() for op in ann])
count_up = np.rint(occupation[:D].sum(axis=0)).astype(int)
count_dn = np.rint(occupation[D:].sum(axis=0)).astype(int)

levels, mean_energy, pair_prob = {}, {}, {}
for nu in range(D + 1):
    for nd in range(D + 1):
        index = np.flatnonzero((count_up == nu) & (count_dn == nd))
        levels[nu, nd] = np.linalg.eigvalsh(H[np.ix_(index, index)])
        mean_energy[nu, nd] = levels[nu, nd].mean()
        occ = occupation[:, index]
        pair_prob[nu, nd] = occ @ occ.T / len(index)


# ---- Derived formulas ----
def energy_fll(n):
    return U * n * (n - 1) / 2 - J * n * (n - 2) / 4


def potential_fll(n):
    return U * (n - 0.5) - J * (n - 1) / 2


off_diagonal = ~np.eye(D, dtype=bool)
for (nu, nd), value in mean_energy.items():
    n, mu = nu + nd, nu - nd
    prob = pair_prob[nu, nd]
    assert np.allclose(prob[:D, D:], nu * nd / D**2, atol=1e-12)
    assert np.allclose(prob[:D, :D][off_diagonal],
                       nu * (nu - 1) / (D * (D - 1)), atol=1e-12)
    assert np.allclose(prob[D:, D:][off_diagonal],
                       nd * (nd - 1) / (D * (D - 1)), atol=1e-12)
    spin_form = (U * n * (n - 1) / 2
                 - J / 2 * (nu * (nu - 1) + nd * (nd - 1)))
    assert abs(value - spin_form) < 1e-8
    assert abs(value - (energy_fll(n) - J * mu**2 / 4)) < 1e-8
    if nu < D:
        add = mean_energy[nu + 1, nd] - value
        assert abs(add - (U * n - J * nu)) < 1e-8
    if 0 < nu < D:
        remove = value - mean_energy[nu - 1, nd]
        assert abs(remove - (U * (n - 1) - J * (nu - 1))) < 1e-8
        v_up = U * (n - 0.5) - J * (nu - 0.5)
        assert abs((add + remove) / 2 - v_up) < 1e-8

# Continuation in N: three diagonalized means predict the other three
curve = np.poly1d(np.polyfit(
    [0, 2, 4], [mean_energy[k, k] for k in range(3)], 2))
for k in (3, 4, 5):
    assert abs(curve(2 * k) - mean_energy[k, k]) < 1e-7
for n in (1.0, 5.3, 8.0, 8.2):
    assert abs(curve.deriv()(n) - potential_fll(n)) < 1e-7

# Mean over all states of fixed N, every moment allowed
fixed_n_mean = {}
for n in range(2 * D + 1):
    pool = np.concatenate([e for key, e in levels.items() if sum(key) == n])
    fixed_n_mean[n] = pool.mean()
    formula = (U - J * (D - 1) / (2 * D - 1)) * n * (n - 1) / 2
    assert abs(fixed_n_mean[n] - formula) < 1e-8


# Hartree-Fock energy with each orbital filled uniformly
def uniform_energy(nu, nd):
    fu, fd = nu / D, nd / D
    return 0.5 * np.sum(direct * (fu + fd)**2 - exchange * (fu**2 + fd**2))


for nu, nd in ((1, 0), (3, 2), (4, 4), (5, 3), (5, 5)):
    excess = (U - J) / 2 * (nu * (1 - nu / D) + nd * (1 - nd / D))
    assert abs(uniform_energy(nu, nd) - mean_energy[nu, nd] - excess) < 1e-8

# ---- Worked example ----
N = 8
k = N // 2
add = mean_energy[k + 1, k] - mean_energy[k, k]
remove = mean_energy[k, k] - mean_energy[k - 1, k]
N2 = 8.2
print(f"Slater integral F0 = {F0:.3f} eV")
print(f"Slater integral F2 = {F2:.3f} eV")
print(f"Slater integral F4 = {F4:.3f} eV")
print(f"Angular coefficient c_2 = {c[2]:.6f} (no unit)")
print(f"Angular coefficient c_4 = {c[4]:.6f} (no unit)")
print(f"Mean U from the Coulomb tensor = {U:.4f} eV")
print(f"Mean J from the Coulomb tensor = {J:.4f} eV")
print(f"Same-spin pair mean U-J = {U - J:.4f} eV")
print(f"Smallest U_ab, a != b = {direct[off_diagonal].min():.4f} eV")
print(f"Largest U_ab (a = b) = {direct.max():.4f} eV")
print(f"Electron number N = {N} (N_up = N_dn = {k})")
print(f"Number of states in this sector = {len(levels[k, k])}")
print(f"Opposite-spin pair probability = {pair_prob[k, k][0, D]:.4f}")
print(f"Same-spin pair probability = {pair_prob[k, k][0, 1]:.4f}")
print(f"U part of E, U N(N-1)/2 = {U * N * (N - 1) / 2:.4f} eV")
print(f"J part of E, J N(N-2)/4 = {J * N * (N - 2) / 4:.4f} eV")
print(f"E from the formula = {energy_fll(N):.4f} eV")
print(f"E from diagonalization, mean = {mean_energy[k, k]:.4f} eV")
print(f"Lowest level of the sector = {levels[k, k][0]:.4f} eV")
print(f"Highest level of the sector = {levels[k, k][-1]:.4f} eV")
print(f"Mean addition energy, 8 to 9 = {add:.4f} eV")
print(f"Mean removal energy, 7 to 8 = {remove:.4f} eV")
print(f"Midpoint of the two = {(add + remove) / 2:.4f} eV")
print(f"V from the formula = {potential_fll(N):.4f} eV")
print(f"Sector N_up=5, N_dn=3 (mu=2), mean = {mean_energy[5, 3]:.4f} eV")
print(f"Sector N_up=4, N_dn=3 (mu=1), mean = {mean_energy[4, 3]:.4f} eV")
print(f"Formula E continued to N = 7 = {energy_fll(7):.4f} eV")
print(f"Mean over all states with N = 8 = {fixed_n_mean[N]:.4f} eV")
print(f"Uniform-occupation energy, N = 8 = {uniform_energy(k, k):.4f} eV")
print(f"Uniform minus localized = "
      f"{uniform_energy(k, k) - mean_energy[k, k]:.4f} eV")
print(f"Second filling N = {N2:.1f}")
print(f"E at the second filling = {energy_fll(N2):.4f} eV")
print(f"V at the second filling = {potential_fll(N2):.4f} eV")
print(f"Shift of V between fillings = "
      f"{potential_fll(N2) - potential_fll(N):.4f} eV")
print(f"Slope dV/dN = U - J/2 = {curve.deriv(2)(N):.4f} eV per electron")
print("finished without a failed check")
```

Running it gives:

```
Slater integral F0 = 8.000 eV
Slater integral F2 = 8.600 eV
Slater integral F4 = 5.400 eV
Angular coefficient c_2 = 0.057143 (no unit)
Angular coefficient c_4 = 0.057143 (no unit)
Mean U from the Coulomb tensor = 8.0000 eV
Mean J from the Coulomb tensor = 1.0000 eV
Same-spin pair mean U-J = 7.0000 eV
Smallest U_ab, a != b = 7.3714 eV
Largest U_ab (a = b) = 9.1429 eV
Electron number N = 8 (N_up = N_dn = 4)
Number of states in this sector = 25
Opposite-spin pair probability = 0.6400
Same-spin pair probability = 0.6000
U part of E, U N(N-1)/2 = 224.0000 eV
J part of E, J N(N-2)/4 = 12.0000 eV
E from the formula = 212.0000 eV
E from diagonalization, mean = 212.0000 eV
Lowest level of the sector = 210.4857 eV
Highest level of the sector = 216.0000 eV
Mean addition energy, 8 to 9 = 60.0000 eV
Mean removal energy, 7 to 8 = 53.0000 eV
Midpoint of the two = 56.5000 eV
V from the formula = 56.5000 eV
Sector N_up=5, N_dn=3 (mu=2), mean = 211.0000 eV
Sector N_up=4, N_dn=3 (mu=1), mean = 159.0000 eV
Formula E continued to N = 7 = 159.2500 eV
Mean over all states with N = 8 = 211.5556 eV
Uniform-occupation energy, N = 8 = 217.6000 eV
Uniform minus localized = 5.6000 eV
Second filling N = 8.2
E at the second filling = 223.4500 eV
V at the second filling = 58.0000 eV
Shift of V between fillings = 1.5000 eV
Slope dV/dN = U - J/2 = 7.5000 eV per electron
finished without a failed check
```
